**Tier closure, Padé poles and cost of the fermionic hierarchy for an Anderson dot**

The program builds the hierarchical equations of motion for a dot with level $\varepsilon$ and repulsion $U$, coupled to two leads of width $\Gamma_\alpha$ and Lorentzian half bandwidth $W$; $L$ is the tier cut and $N$ the number of Padé poles. It asserts that the pole sum agrees with a Bessel-function form of the Padé Fermi function, and that the exponential sum agrees with a Fourier quadrature of the lead correlation function. It asserts that the full interacting hierarchy reproduces exact diagonalization of a dot with two discrete bath levels. For $U=0$ it asserts that tier 2 gives the Landauer current, while double occupancy is wrong at tier 2 and right at tier 4. For $U\ne0$ it asserts that tier 1 equals the golden-rule rate equation and that the errors of tiers 1 to 3 fall at least about as fast as $\Gamma^{L+1}$; the printed exponents are 1.97, 2.85 and 3.96. It also asserts that the pole counts found by search follow the square-root law for Padé and the linear law for Matsubara. In the Coulomb valley, the output shows tier 1 falling below tier 4 by 25% at 4.2 K and by 81% at 2.1 K. The closing lines size a second orbital and the choice of bandwidth, and estimate the Kondo temperature, all from rough inputs. They also print how much $\Gamma_\alpha$ grows with energy for a barrier 5 meV high and 60 nm wide. Such a barrier gives $\Gamma_\alpha$ near $10^{-5}$ meV, not the 0.1 meV of the valley example, so the factor 1.755 describes a far more weakly coupled dot.

## Program and output

```python
"""Fermionic hierarchical equations of motion (HEOM) for the Anderson dot.
Result under test: with Pade-decomposed lead correlations the hierarchy is exact
for leads of occupation f_N; for U = 0 currents are exact at tier 2 (double
occupancy at tier 4); for U != 0 the error of tier L is O(Gamma^(L+1)); the number
of Pade poles N grows as sqrt(W/kT), that of Matsubara poles as W/kT.
Symbols: eps level, U repulsion, gam lead width Gamma_alpha, W Lorentzian half
width, kT temperature, mu chemical potentials (all meV, hbar = 1), M number of
auxiliary fermion modes.  Each mode is a tuple
(sign, spin, lead, eta, eta_right, decay): eta multiplies action from the left,
eta_right is the conjugate amplitude of the opposite sign."""
import inspect
from itertools import combinations
from math import comb
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu, gmres, LinearOperator, expm_multiply
from scipy.special import ive, kve

KB = const.k / const.e * 1e3                     # meV per K
NA_PER_MEV = const.e**2 * 1e-3 / const.hbar * 1e9  # nA per meV of particle rate
TOL_NAME = "rtol" if "rtol" in inspect.signature(gmres).parameters else "tol"


def ladder(n):
    """Annihilation operators of n fermion modes (Jordan-Wigner)."""
    low, z, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ops = []
    for k in range(n):
        op = np.eye(1)
        for i in range(n):
            op = np.kron(op, z if i < k else low if i == k else one)
        ops.append(op)
    return ops


DOT = ladder(2)
PARITY = np.diag([1., -1., -1., 1.])
PI = np.kron(PARITY, PARITY)


def left(op):
    return np.kron(op, np.eye(4))


def right(op):
    return PI @ np.kron(np.eye(4), op.T)


def pade(N):
    """Poles zeta and weights kappa from the tridiagonal resolvent."""
    d = 2.0 * np.arange(1, 2 * N + 1) - 1
    off = 1 / np.sqrt(d[:-1] * d[1:])
    b, v = np.linalg.eigh(np.diag(off, 1) + np.diag(off, -1))
    pos = b > 0
    zeta = 2 / b[pos]
    kappa = v[0, pos]**2 * zeta**2 / 4
    order = np.argsort(zeta)
    return zeta[order], kappa[order]


def fermi(x):
    return 0.5 * (1 - np.tanh(np.asarray(x) / 2))


def fermi_poles(x, N):
    z, k = pade(N)
    x = np.asarray(x)[..., None]
    return 0.5 - np.sum(2 * k * x / (x**2 + z**2), axis=-1)


def fermi_bessel(x, N):
    """Closed form of the same Pade function through Bessel functions."""
    x = np.asarray(x, float)
    y, nu = np.abs(x), 2 * N + 0.5
    R = np.exp(-y) + np.pi * ive(nu, y / 2) / kve(nu, y / 2)
    f = R / (1 + R)
    return np.where(x >= 0, f, 1 - f)


def amplitudes(gam, W, kT, N):
    z, k = pade(N)
    y = W / kT
    f_iy = 0.5 - 1j * np.sum(2 * k * y / (z**2 - y**2))
    eta = np.r_[gam * W / 2 * f_iy, -1j * k * kT * gam * W**2 / (W**2 - (z * kT)**2)]
    return eta, np.r_[W, z * kT]


def lead_modes(gam, W, kT, mus, N):
    eta, rate = amplitudes(gam, W, kT, N)
    return [(s, spin, lead, e, np.conj(e), r - 1j * s * mu)
            for lead, mu in enumerate(mus) for spin in (0, 1)
            for s in (1, -1) for e, r in zip(eta, rate)]


def build(eps, U, modes, L):
    """Sparse generator on the charge- and spin-conserving elements."""
    sets = [J for n in range(L + 1) for J in combinations(range(len(modes)), n)]
    where = {J: i for i, J in enumerate(sets)}
    pairs = [[] for _ in modes]
    charge = np.zeros((len(sets), 2), int)
    decay = np.zeros(len(sets), complex)
    for i, J in enumerate(sets):
        for r, j in enumerate(J):
            pairs[j].append((where[J[:r] + J[r + 1:]], i, 1 - 2 * (r % 2)))
            charge[i, modes[j][1]] += modes[j][0]
            decay[i] += modes[j][5]
    ket, bra = np.divmod(np.arange(16), 4)
    q = np.stack([ket // 2 - bra // 2, ket % 2 - bra % 2], axis=1)
    keep = (q[None] == charge[:, None]).all(axis=2)
    dim = int(keep.sum())
    label = -np.ones(keep.shape, int)
    label[keep] = np.arange(dim)
    E = np.array([0, eps, eps, 2 * eps + U])
    diag = -(1j * (E[ket] - E[bra])[None] + decay[:, None])[keep]
    rows, cols, vals = [np.arange(dim)], [np.arange(dim)], [diag]
    number = np.diag([0., 1., 1., 2.]).ravel()
    current = np.zeros((2, dim), complex)
    for (s, spin, lead, eta, eta_r, _), pr in zip(modes, pairs):
        lo, hi, sg = np.array(pr).T
        a = DOT[spin]
        same, opp = (a.T, a) if s == 1 else (a, a.T)
        up = -1j * s * (eta * left(same) + eta_r * right(same)) @ PI
        down = 1j * s * (left(opp) - right(opp)) @ PI
        for op, to, fr in ((up, hi, lo), (down, lo, hi)):
            r, c = np.nonzero(op)
            R, C = label[to][:, r], label[fr][:, c]
            V = sg[:, None] * op[r, c][None]
            ok = (R >= 0) & (C >= 0)
            rows.append(R[ok]); cols.append(C[ok]); vals.append(V[ok])
            if op is down:
                first = ok & (to == 0)[:, None]
                weight = V * number[r][None]
                np.add.at(current[lead], C[first], weight[first])
    A = coo_matrix((np.concatenate(vals),
                    (np.concatenate(rows), np.concatenate(cols))), shape=(dim, dim))
    tier = np.array([len(J) for J in sets])[np.nonzero(keep)[0]]
    return A, tier, current, len(sets)


def steady(eps, U, modes, L, lu_tier=2):
    """Steady state; low tiers by LU, higher tiers by preconditioned GMRES."""
    A, tier, current, count = build(eps, U, modes, L)
    dim = A.shape[0]
    u = np.zeros(dim, complex)
    u[:4] = 0.05
    i, j = np.divmod(np.arange(16), 4)
    B = coo_matrix((np.r_[A.data, -u[i]], (np.r_[A.row, i], np.r_[A.col, j])),
                   shape=(dim, dim))
    inner = ((tier[B.row] <= lu_tier) & (tier[B.col] <= lu_tier)) | (B.row == B.col)
    P = coo_matrix((B.data[inner], (B.row[inner], B.col[inner])), shape=(dim, dim))
    lu = splu(P.tocsc())
    B = B.tocsr()
    if L <= lu_tier:
        x = lu.solve(-u)
    else:
        pre = LinearOperator((dim, dim), matvec=lu.solve, dtype=complex)
        x, _ = gmres(B, -u, M=pre, restart=120, maxiter=5, atol=0.0,
                     **{TOL_NAME: 1e-11})
    assert np.linalg.norm(B @ x + u) < 1e-8 * np.linalg.norm(u)
    J = current @ x
    assert abs(J.sum()) < 1e-7 and abs(J[0].imag) < 1e-7
    return J[0].real, x[:4].real, count, dim


def landauer(eps, gam, W, kT, mus, occupation):
    """Two-spin particle current and one-spin occupation for U = 0."""
    u = np.linspace(-14, 14, 8001)
    w, jac = 0.3 * np.sinh(u), 0.3 * np.cosh(u) * (u[1] - u[0])
    g = [gam * W**2 / ((w - m)**2 + W**2) for m in mus]
    sigma = sum(gam * W / 2 / (w - m + 1j * W) for m in mus)
    G2 = np.abs(1 / (w - eps - sigma))**2
    f = [occupation((w - m) / kT) for m in mus]
    J = 2 * np.sum(jac * g[0] * g[1] * G2 * (f[0] - f[1])) / (2 * np.pi)
    n = np.sum(jac * G2 * (g[0] * f[0] + g[1] * f[1])) / (2 * np.pi)
    return J, n


def rate_equation(eps, U, gam, W, kT, mus, N):
    """Golden-rule populations (empty, one, two electrons) and current."""
    def inn(w, m):
        return gam * W**2 / ((w - m)**2 + W**2) * fermi_bessel((w - m) / kT, N)

    def out(w, m):
        return gam * W**2 / ((w - m)**2 + W**2) * (1 - fermi_bessel((w - m) / kT, N))
    p1 = 2 * sum(inn(eps, m) for m in mus) / sum(out(eps, m) for m in mus)
    p2 = p1 * sum(inn(eps + U, m) for m in mus) / (2 * sum(out(eps + U, m) for m in mus))
    p = np.array([1, p1, p2]) / (1 + p1 + p2)
    m = mus[0]
    return (2 * p[0] * inn(eps, m) - p[1] * out(eps, m)
            + p[1] * inn(eps + U, m) - 2 * p[2] * out(eps + U, m))


# Pade function: pole sum against Bessel closed form
xs = np.linspace(-60, 60, 241)
for N in (1, 3, 6):
    assert np.max(np.abs(fermi_poles(xs, N) - fermi_bessel(xs, N))) < 1e-10

# Example parameters: rough regime of a lateral GaAs dot, middle of the valley
eps, U, gam, W, bias = -1.0, 2.0, 0.10, 3.0, 0.5
mus = (bias / 2, -bias / 2)
T_hot, T_cold = 4.2, 2.1
kT = KB * T_hot
print(f"eps={eps} U={U} Gamma_L=Gamma_R={gam} W={W} meV, bias={bias} mV")
print(f"kT at {T_hot} K = {kT:.4f} meV; at {T_cold} K = {KB*T_cold:.4f} meV")
zeta3, kappa3 = pade(3)
print("Pade N=3 zeta:", np.round(zeta3, 4), "kappa:", np.round(kappa3, 4))

# Lead correlation function: exponentials against Fourier quadrature
time = 0.7
lor = lambda x: gam * W**2 / (x**2 + W**2)
re = quad(lor, 0, np.inf, weight="cos", wvar=time)[0]
im = quad(lambda x: lor(x) * np.tanh(x / (2 * kT)), 0, np.inf,
          weight="sin", wvar=time)[0]
C_quad = (re - 1j * im) / (2 * np.pi)
eta, rate = amplitudes(gam, W, kT, 10)
C_sum = np.sum(eta * np.exp(-rate * time))
assert abs(C_quad - C_sum) < 1e-6
eta, rate = amplitudes(gam, W, kT, 3)
C_three = np.sum(eta * np.exp(-rate * time))
print(f"C(t=0.7/meV) quadrature = {C_quad:.6f} meV^2, N=3 sum = {C_three:.6f}")

# Interacting hierarchy against exact diagonalization, two discrete bath levels
e_b, hop, f_b, t_end = (0.5, -0.4), (0.6, 0.5), (0.8, 0.3), 3.0


def diagonalized(eps_d, U_d):
    c = ladder(6)
    num = [a.T @ a for a in c]
    H = eps_d * (num[0] + num[1]) + U_d * num[0] @ num[1]
    rho = np.kron(np.diag([0., 1.]), np.diag([1., 0.]))
    for b in (0, 1):
        for s in (0, 1):
            k = 2 + 2 * b + s
            H = H + e_b[b] * num[k] + hop[b] * (c[s].T @ c[k] + c[k].T @ c[s])
            rho = np.kron(rho, np.diag([1 - f_b[b], f_b[b]]))
    w, v = np.linalg.eigh(H)
    prop = (v * np.exp(-1j * w * t_end)) @ v.T
    rho = prop @ rho @ prop.conj().T
    return np.array([np.trace(num[0] @ rho).real, np.trace(num[0] @ num[1] @ rho).real])


def hierarchy_dynamics(eps_d, U_d, L):
    modes = []
    for b in (0, 1):
        amp = {1: hop[b]**2 * f_b[b], -1: hop[b]**2 * (1 - f_b[b])}
        modes += [(s, spin, b, amp[s], amp[-s], -1j * s * e_b[b])
                  for spin in (0, 1) for s in (1, -1)]
    A = build(eps_d, U_d, modes, L)[0].tocsr()
    x = np.zeros(A.shape[0], complex)
    x[2] = 1                                    # one spin-up electron
    p = expm_multiply(A * t_end, x)[:4].real
    return np.array([p[2] + p[3], p[3]])


ed_int, ed_free = diagonalized(-0.5, 1.5), diagonalized(-0.5, 0.0)
full = hierarchy_dynamics(-0.5, 1.5, 8)
cut = hierarchy_dynamics(-0.5, 1.5, 2)
free2 = hierarchy_dynamics(-0.5, 0.0, 2)
free4 = hierarchy_dynamics(-0.5, 0.0, 4)
assert np.max(np.abs(full - ed_int)) < 1e-8
assert abs(cut[0] - ed_int[0]) > 1e-4
assert abs(free2[0] - ed_free[0]) < 1e-8 and abs(free2[1] - ed_free[1]) > 1e-4
assert np.max(np.abs(free4 - ed_free)) < 1e-8
print("Discrete bath, levels", e_b, "hops", hop, "meV, fillings", f_b)
print(" dot eps=-0.5, t=3/meV, start: one spin-up electron")
print(f" U=1.5 n_up: diag. {ed_int[0]:.6f}, tier 8 {full[0]:.6f}, tier 2 {cut[0]:.6f}")
print(f" U=0 n_up: diag. {ed_free[0]:.6f}, tier 2 {free2[0]:.6f}")
print(f" U=0 double occ.: diag. {ed_free[1]:.6f}, tier 2 {free2[1]:.6f}, "
      f"tier 4 {free4[1]:.6f}")

# Steady non-interacting current: tier 2 against Landauer quadrature
e0, g0 = -0.3, 0.5
J_ref, n_ref = landauer(e0, g0, W, kT, mus, lambda x: fermi_bessel(x, 3))
J_true, _ = landauer(e0, g0, W, kT, mus, fermi)
m3 = lead_modes(g0, W, kT, mus, 3)
J1 = steady(e0, 0.0, m3, 1)[0]
J2, p2, _, _ = steady(e0, 0.0, m3, 2)
assert abs(J2 - J_ref) < 1e-8 and abs(p2[2] + p2[3] - n_ref) < 1e-8
assert abs(J1 - J_ref) > 0.01 * J_ref and abs(J2 - J_true) < 0.01 * J_true
print(f"U=0 steady current, eps={e0}, Gamma_L=Gamma_R={g0} meV, 4.2 K, N=3 (nA):")
print(f" tier 1 {J1*NA_PER_MEV:.5f}, tier 2 {J2*NA_PER_MEV:.5f}")
print(f" Landauer with f_N {J_ref*NA_PER_MEV:.5f}, with f {J_true*NA_PER_MEV:.5f}")
m1 = lead_modes(g0, W, kT, mus, 1)
pa = steady(e0, 0.0, m1, 2)[1]
pb = steady(e0, 0.0, m1, 4, lu_tier=4)[1]
n1 = landauer(e0, g0, W, kT, mus, lambda x: fermi_bessel(x, 1))[1]
assert abs(pb[3] - n1**2) < 1e-8 and abs(pa[3] - n1**2) > 1e-5
print(f" N=1 double occ.: n^2 {n1**2:.6f}, tier 2 {pa[3]:.6f}, tier 4 {pb[3]:.6f}")

# Order in Gamma of the truncation error, interacting dot off the symmetric point
errors = []
for g in (0.02, 0.01):
    md = lead_modes(g, W, kT, mus, 1)
    Js = [steady(-0.6, U, md, L, lu_tier=4)[0] for L in (1, 2, 3, 4)]
    errors.append([abs(J - Js[3]) for J in Js[:3]])
orders = np.log2(np.array(errors[0]) / np.array(errors[1]))
assert np.all(orders > np.array([2, 3, 4]) - 0.3)
print("Error order in Gamma, eps=-0.6 meV, N=1, Gamma_L 0.02->0.01 meV:")
print(" tiers 1,2,3:", np.round(orders, 3))

# Coulomb valley: current against tier at two temperatures
valley = {}
for T in (T_hot, T_cold):
    md = lead_modes(gam, W, KB * T, mus, 3)
    runs = [steady(eps, U, md, L) for L in (1, 2, 3, 4)]
    valley[T] = np.array([r[0] for r in runs])
    seq = rate_equation(eps, U, gam, W, KB * T, mus, 3)
    assert abs(seq - valley[T][0]) < 1e-8
    assert abs(valley[T][3] - valley[T][2]) < abs(valley[T][1] - valley[T][0])
    print(f"Valley {T} K, N=3, current tiers 1-4 (nA):",
          np.round(valley[T] * NA_PER_MEV, 5))
    print(f" golden-rule rate equation {seq*NA_PER_MEV:.5f} nA")
    print(" shift from tier 4 (%):",
          np.round(100 * (valley[T][:3] / valley[T][3] - 1), 3))
print("N=3, M=32: matrices per tier cut 1-4:", [r[2] for r in runs])
print(" unknowns after charge and spin selection:", [r[3] for r in runs])
rel = {T: abs(valley[T][0] / valley[T][3] - 1) for T in valley}
assert rel[T_cold] > rel[T_hot]
md = lead_modes(gam, W, kT, mus, 2)
J4n2, J5n2 = (steady(eps, U, md, L)[0] for L in (4, 5))
assert abs(J5n2 - J4n2) < abs(valley[T_hot][1] - valley[T_hot][0])
print(f"4.2 K, N=2: tier 4 {J4n2*NA_PER_MEV:.5f}, tier 5 {J5n2*NA_PER_MEV:.5f} nA")
J3n4 = steady(eps, U, lead_modes(gam, W, KB * T_cold, mus, 4), 3)[0]
print(f"2.1 K, tier 3: N=3 {valley[T_cold][2]*NA_PER_MEV:.5f}, "
      f"N=4 {J3n4*NA_PER_MEV:.5f} nA")

# Poles needed for a Fermi-function error tol inside |omega - mu| <= W
tol = 1e-3
print(f"Poles for error {tol} up to W: T(K), W/kT, Pade, law, Matsubara, law")
cost = []
for T in (4.2, 2.1, 0.5, 0.1):
    X = W / (KB * T)
    grid = np.linspace(0, X, 400)
    N = 1
    while np.max(np.abs(fermi_poles(grid, N) - fermi(grid))) > tol:
        N += 1
    rhs = X * np.log((1 - tol) / tol) / 2       # 4 N^2 + 2 N = rhs
    N_law = (-1 + np.sqrt(1 + 4 * rhs)) / 4
    nu = np.pi * (2 * np.arange(1, 40001) - 1)
    tail = 0.5 - np.cumsum(2 * X / (X**2 + nu**2)) - fermi(X)
    N_mats = int(np.argmax(tail <= tol)) + 1
    mats_law = X / (2 * np.pi * np.tan(np.pi * tol))
    assert abs(N - N_law) < 1.2 and abs(N_mats / mats_law - 1) < 0.01
    print(f" {T:4.1f} {X:7.2f} {N:3d} {N_law:6.2f} {N_mats:6d} {mats_law:8.1f}")
    cost.append((T, [sum(comb(8 * (K + 1), n) for n in range(L + 1))
                     for K, L in ((N, 2), (N, 4), (N_mats, 2), (N_mats, 4))]))
print("Matrices: T(K), Pade tier 2, tier 4, Matsubara tier 2, tier 4")
for T, c in cost:
    print(f" {T:4.1f} " + " ".join(f"{v:.3e}" for v in c))

# Sizes of effects outside the model, rough inputs for a GaAs dot
spacing, barrier, width, mass = 1.5, 5.0, 60e-9, 0.067
kappa = np.sqrt(2 * mass * const.m_e * barrier * 1e-3 * const.e) / const.hbar
growth = np.exp(kappa * width / barrier * bias)
g_tot = 2 * gam
T_K = 0.5 * np.sqrt(g_tot * U) * np.exp(np.pi * eps * (eps + U) / (g_tot * U)) / KB
JW = [steady(eps, U, lead_modes(gam, w, kT, mus, 6), 2)[0] for w in (3.0, 10.0)]
print(f"Rough inputs: orbital spacing {spacing} meV, barrier {barrier} meV, "
      f"{width*1e9:.0f} nm, mass {mass} m_e")
print(f" second orbital: Boltzmann factor {np.exp(-spacing/kT):.4f} (4.2 K), "
      f"{np.exp(-spacing/(KB*T_cold)):.5f} (2.1 K)")
print(f" its cotunnelling amplitude / first: {(eps+U)/(eps+U+spacing):.3f}")
print(f" barrier of a far more weakly coupled dot: Gamma grows by factor {growth:.3f} across the bias window")
print(f" Kondo temperature estimate {T_K*1e3:.3f} mK")
print(f" tier 2, N=6, 4.2 K: W=3 meV {JW[0]*NA_PER_MEV:.5f}, "
      f"W=10 meV {JW[1]*NA_PER_MEV:.5f} nA")
print("checks complete")
```

It prints:

```
eps=-1.0 U=2.0 Gamma_L=Gamma_R=0.1 W=3.0 meV, bias=0.5 mV
kT at 4.2 K = 0.3619 meV; at 2.1 K = 0.1810 meV
Pade N=3 zeta: [ 3.1416  9.5512 27.1828] kappa: [1.     1.1263 8.3737]
C(t=0.7/meV) quadrature = 0.009184-0.021825j meV^2, N=3 sum = 0.009184-0.021834j
Discrete bath, levels (0.5, -0.4) hops (0.6, 0.5) meV, fillings (0.8, 0.3)
 dot eps=-0.5, t=3/meV, start: one spin-up electron
 U=1.5 n_up: diag. 0.736825, tier 8 0.736825, tier 2 0.835436
 U=0 n_up: diag. 0.632652, tier 2 0.632652
 U=0 double occ.: diag. 0.166237, tier 2 0.177783, tier 4 0.166237
U=0 steady current, eps=-0.3, Gamma_L=Gamma_R=0.5 meV, 4.2 K, N=3 (nA):
 tier 1 34.22850, tier 2 22.09042
 Landauer with f_N 22.09042, with f 22.09151
 N=1 double occ.: n^2 0.378147, tier 2 0.383209, tier 4 0.378147
Error order in Gamma, eps=-0.6 meV, N=1, Gamma_L 0.02->0.01 meV:
 tiers 1,2,3: [1.966 2.846 3.957]
Valley 4.2 K, N=3, current tiers 1-4 (nA): [1.76709 2.32777 2.35806 2.35431]
 golden-rule rate equation 1.76709 nA
 shift from tier 4 (%): [-24.942  -1.127   0.159]
Valley 2.1 K, N=3, current tiers 1-4 (nA): [0.31722 1.52401 1.66481 1.64359]
 golden-rule rate equation 0.31722 nA
 shift from tier 4 (%): [-80.7    -7.276   1.291]
N=3, M=32: matrices per tier cut 1-4: [33, 529, 5489, 41449]
 unknowns after charge and spin selection: [68, 836, 6724, 43716]
4.2 K, N=2: tier 4 2.34889, tier 5 2.34893 nA
2.1 K, tier 3: N=3 1.66481, N=4 1.66751 nA
Poles for error 0.001 up to W: T(K), W/kT, Pade, law, Matsubara, law
  4.2    8.29   3   2.44    420    419.9
  2.1   16.58   4   3.54    840    839.8
  0.5   69.63   8   7.51   3528   3527.3
  0.1  348.14  18  17.09  17637  17636.7
Matrices: T(K), Pade tier 2, tier 4, Matsubara tier 2, tier 4
  4.2 5.290e+02 4.145e+04 5.673e+06 5.358e+12
  2.1 8.210e+02 1.021e+05 2.264e+07 8.535e+13
  0.5 2.629e+03 1.091e+06 3.985e+08 2.647e+16
  0.1 1.163e+04 2.196e+07 9.955e+09 1.652e+19
Rough inputs: orbital spacing 1.5 meV, barrier 5.0 meV, 60 nm, mass 0.067 m_e
 second orbital: Boltzmann factor 0.0159 (4.2 K), 0.00025 (2.1 K)
 its cotunnelling amplitude / first: 0.400
 barrier of a far more weakly coupled dot: Gamma grows by factor 1.755 across the bias window
 Kondo temperature estimate 1.425 mK
 tier 2, N=6, 4.2 K: W=3 meV 2.32783, W=10 meV 2.56768 nA
checks complete
```
